# Quantum capacitance of one spin-degenerate InAs subband: verification in Python

```python
"""Quantum capacitance of one spin-degenerate parabolic 2D subband.

Result under test: C_q0 = e^2 m / (pi hbar^2), near 1.5 uF/cm^2 for
m = 0.023 electron masses, when the subband is degenerate.
At temperature T: C_q = C_q0 / (1 + exp(-(mu - E1)/(kB T))).
Under a gate: 1/C_G = 1/C_ins + 1/C_q if the electrons form a thin sheet
at the insulator and the subband edge moves rigidly with the potential there.
Charge deeper in the channel adds a further series capacitance.

Symbols: mu chemical potential, E1 subband edge, psi = (mu - E1)/e,
n electron density per area, C_ins insulator capacitance per area,
alpha nonparabolicity in energy*(1 + alpha*energy) = hbar^2 k^2/(2m).
Working units: eV, nm for k space, cm^-2 for densities, uF/cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

e = const.e
mass_ratio = 0.023
mass = mass_ratio * const.m_e
temperature = 300.0
separation = 0.1          # mu - E1 in eV
eps_ins = 20.0
thickness_nm = 4.0
alpha = 2.0               # 1/eV, illustrative

# Derived formulas
dos = mass / (np.pi * const.hbar**2) * e * 1e-4       # 1/(eV cm^2)
cq0 = e**2 * mass / (np.pi * const.hbar**2) * 100.0   # uF/cm^2
kT = const.k * temperature / e                       # eV


def cq_formula(sep, kt):
    return cq0 / (1.0 + np.exp(-sep / kt))


# Hand check through the Bohr radius
a0 = const.physical_constants["Bohr radius"][0]
cq_unit_mass = 4.0 * const.epsilon_0 / a0 * 100.0
assert abs(cq_unit_mass * mass_ratio / cq0 - 1.0) < 1e-7
assert 1.45 < cq0 < 1.55

# Explicit count of k points in a periodic square box
kinetic = const.hbar**2 / (2.0 * mass) / e * 1e18     # eV nm^2
box_nm = 10000.0
index = np.arange(-650, 651)
k_step = 2.0 * np.pi / box_nm
k_squared = k_step**2 * (index[:, None]**2 + index[None, :]**2)
parabolic = kinetic * k_squared
nonparabolic = (np.sqrt(1.0 + 4.0 * alpha * parabolic) - 1.0) / (2.0 * alpha)


def counted_density(energies, fermi_energy):
    edge_energy = energies[0, len(index) // 2]
    assert fermi_energy < edge_energy      # grid holds all filled states
    return 2.0 * np.count_nonzero(energies < fermi_energy) / box_nm**2 * 1e14


def counted_dos(energies, centre, half_width=0.05):
    upper = counted_density(energies, centre + half_width)
    lower = counted_density(energies, centre - half_width)
    return (upper - lower) / (2.0 * half_width)


dos_counted = counted_dos(parabolic, separation)
# Tolerance: the finite box makes the filled disc's rim ragged
assert abs(dos_counted / dos - 1.0) < 1e-3
nonpar_factor = 1.0 + 2.0 * alpha * separation
nonpar_counted = counted_dos(nonparabolic, separation) / dos
assert abs(nonpar_counted / nonpar_factor - 1.0) < 1e-3

# Thermal density by quadrature over k
nodes, weights = np.polynomial.legendre.leggauss(400)
k_max = np.sqrt(1.5 / kinetic)
k_nodes = 0.5 * k_max * (nodes + 1.0)
k_weights = 0.5 * k_max * weights


def density(sep, kt):
    occupation = expit((sep - kinetic * k_nodes**2) / kt)
    return np.sum(k_weights * k_nodes * occupation) / np.pi * 1e14


def cq_numeric(sep, kt, step=1e-4):
    slope = (density(sep + step, kt) - density(sep - step, kt)) / (2 * step)
    return e * slope * 1e6


for test_temperature in (77.0, 300.0):
    kt = const.k * test_temperature / e
    for sep in (-0.05, 0.0, 0.03, 0.1, 0.2):
        n_formula = dos * kt * np.log1p(np.exp(sep / kt))
        assert abs(density(sep, kt) / n_formula - 1.0) < 1e-8
        # Tolerance: error of the central difference, of order (step/kT)^2
        ratio = cq_numeric(sep, kt) / cq_formula(sep, kt)
        assert abs(ratio - 1.0) < 1e-4

sep_99 = kT * np.log(99.0)
assert abs(cq_numeric(sep_99, kT) / cq0 - 0.99) < 1e-5

# Gate equation: drive = psi + e n / C_ins
c_ins = eps_ins * const.epsilon_0 / (thickness_nm * 1e-9) * 100.0


def gate_drive(psi):
    return psi + e * density(psi, kT) / (c_ins * 1e-6)


def solve_psi(drive):
    return brentq(lambda psi: gate_drive(psi) - drive, -0.2, 0.3, xtol=1e-14)


n_example = density(separation, kT)
drive_example = gate_drive(separation)
cq_example = cq_formula(separation, kT)
c_total = 1.0 / (1.0 / c_ins + 1.0 / cq_example)
edge_share = c_ins / (c_ins + cq_example)
dv = 1e-4
psi_up = solve_psi(drive_example + dv)
psi_down = solve_psi(drive_example - dv)
c_total_numeric = (e * (density(psi_up, kT) - density(psi_down, kT))
                   / (2 * dv) * 1e6)
edge_share_numeric = (psi_up - psi_down) / (2 * dv)
assert abs(c_total_numeric / c_total - 1.0) < 1e-5
assert abs(edge_share_numeric / edge_share - 1.0) < 1e-5

print(f"mass ratio m/m_e: {mass_ratio:.3f}")
print(f"mass m: {mass:.4e} kg")
print(f"elementary charge: {e:.5e} C")
print(f"hbar: {const.hbar:.5e} J s")
print(f"density of states D0: {dos:.4e} 1/(eV cm^2)")
print(f"D0 from counted k points: {dos_counted:.4e} 1/(eV cm^2)")
print(f"degenerate C_q0: {cq0 / 100:.5f} F/m^2")
print(f"degenerate C_q0: {cq0:.4f} uF/cm^2")
print(f"4 eps0/a0 (C_q0 for m = m_e): {cq_unit_mass:.3f} uF/cm^2")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {1000 * kT:.3f} meV")
print(f"mu - E1 in the example: {separation:.3f} eV")
print(f"eta = (mu - E1)/kT: {separation / kT:.4f}")
print(f"thermal factor C_q/C_q0: {cq_example / cq0:.4f}")
print(f"C_q at 300 K: {cq_example:.4f} uF/cm^2")
print(f"C_q at 300 K by finite difference: "
      f"{cq_numeric(separation, kT):.4f} uF/cm^2")
print(f"C_q at mu = E1: {cq_formula(0.0, kT):.4f} uF/cm^2")
print(f"ln 99: {np.log(99.0):.4f}")
print(f"mu - E1 for 99 percent of C_q0 at 300 K: {1000 * sep_99:.1f} meV")
print(f"density at zero temperature: {dos * separation:.4e} cm^-2")
print(f"density at 300 K: {n_example:.4e} cm^-2")
print(f"insulator relative permittivity: {eps_ins:.0f}")
print(f"insulator thickness: {thickness_nm:.1f} nm")
print(f"insulator capacitance C_ins: {c_ins:.4f} uF/cm^2")
print(f"insulator voltage e n/C_ins: {drive_example - separation:.4f} V")
print(f"gate drive V_G - V0: {drive_example:.4f} V")
print(f"total C_G from series law: {c_total:.4f} uF/cm^2")
print(f"total C_G from solved gate equation: {c_total_numeric:.4f} uF/cm^2")
print(f"C_G/C_ins: {c_total / c_ins:.4f}")
print(f"edge share dpsi/dV_G: {edge_share:.4f}")
print(f"edge share from solved gate equation: {edge_share_numeric:.4f}")
print(f"illustrative alpha: {alpha:.1f} 1/eV")
print(f"nonparabolic factor at 0.1 eV, T = 0: {nonpar_factor:.4f}")
print(f"nonparabolic factor from counted k points: {nonpar_counted:.4f}")
print(f"nonparabolic C_q at 0.1 eV, T = 0: {cq0 * nonpar_factor:.4f} uF/cm^2")
print("every check passed")
```

Output:

```
mass ratio m/m_e: 0.023
mass m: 2.0952e-32 kg
elementary charge: 1.60218e-19 C
hbar: 1.05457e-34 J s
density of states D0: 9.6078e+12 1/(eV cm^2)
D0 from counted k points: 9.6066e+12 1/(eV cm^2)
degenerate C_q0: 0.01539 F/m^2
degenerate C_q0: 1.5393 uF/cm^2
4 eps0/a0 (C_q0 for m = m_e): 66.928 uF/cm^2
temperature: 300 K
thermal energy kT: 25.852 meV
mu - E1 in the example: 0.100 eV
eta = (mu - E1)/kT: 3.8682
thermal factor C_q/C_q0: 0.9795
C_q at 300 K: 1.5078 uF/cm^2
C_q at 300 K by finite difference: 1.5078 uF/cm^2
C_q at mu = E1: 0.7697 uF/cm^2
ln 99: 4.5951
mu - E1 for 99 percent of C_q0 at 300 K: 118.8 meV
density at zero temperature: 9.6078e+11 cm^-2
density at 300 K: 9.6592e+11 cm^-2
insulator relative permittivity: 20
insulator thickness: 4.0 nm
insulator capacitance C_ins: 4.4271 uF/cm^2
insulator voltage e n/C_ins: 0.0350 V
gate drive V_G - V0: 0.1350 V
total C_G from series law: 1.1248 uF/cm^2
total C_G from solved gate equation: 1.1248 uF/cm^2
C_G/C_ins: 0.2541
edge share dpsi/dV_G: 0.7459
edge share from solved gate equation: 0.7459
illustrative alpha: 2.0 1/eV
nonparabolic factor at 0.1 eV, T = 0: 1.4000
nonparabolic factor from counted k points: 1.4001
nonparabolic C_q at 0.1 eV, T = 0: 2.1551 uF/cm^2
every check passed
```
